# Quantum monodromy of pendular states

**Result.** Let $H$ and $L$ be commuting constants of motion in two degrees of freedom, with $L$ an angular momentum. Let $(E_c,0)$ be an isolated focus-focus value of the map $(H,L)$ whose fibre is a $k$-fold pinched torus. Draw $L$ to the right and $E$ upwards. Let $I$ be an action with $2\pi\,dI=\tau\,dE-\Theta\,dL$, where $\tau>0$ is the return time and $\Theta$ the rotation angle. Smooth continuation of $I$ once clockwise around the critical value gives

$$\begin{pmatrix} L\\ I\end{pmatrix}\to M_k\begin{pmatrix} L\\ I\end{pmatrix},\qquad M_k=\begin{pmatrix}1&0\\ k&1\end{pmatrix},$$

that is, $I\to I+kL$. The angle $\Theta$ changes by $-2\pi k$. An anticlockwise loop reverses both signs.

Route 1 proves this for the pendular states of a polar molecule, where $k=1$. Route 2 proves it for general $k$.

## System and conventions

The model is a rigid polar diatomic molecule in a static field $F$, with rotational constant $B$ (as an energy) and dipole moment $\mu$. The angle between dipole and field is $\theta$. Energies are in units of $B$, angular momenta and actions in units of $\hbar$, and times in units of $\hbar/B$. With $e=E/B$, $l=L/\hbar$ and $\omega=\mu F/B>0$, the Hamiltonian is

$$h=p_\theta^2+\frac{l^2}{\sin^2\theta}-\omega\cos\theta .$$

The molecule at rest against the field, $\theta=\pi$, has $(e,l)=(\omega,0)$. This is the critical value. The polar action is

$$I_\theta=\frac1{2\pi}\oint p_\theta\,d\theta=\frac1\pi\int_{z_1}^{z_2}\frac{\sqrt{P(z)}}{1-z^2}\,dz,\qquad P(z)=(e+\omega z)(1-z^2)-l^2,$$

where $z=\cos\theta$ and $z_1<z_2$ are the turning points. Joint EBK quantisation sets $l=m$ and $I_\theta=n+\tfrac12$, with integer $m$ and $n=0,1,2,\dots$

## Route 1: the rotation angle on both sides of $l=0$

**Step 1. Derivatives of the action.** During one $\theta$ cycle of duration $\tau$ the azimuth advances by $\Theta$. Since $\dot\theta=2p_\theta$ and $\dot\varphi=2l/\sin^2\theta$,

$$\Theta=2\int_{z_1}^{z_2}\frac{l\,dz}{(1-z^2)\sqrt{P(z)}} .$$

Differentiation of $I_\theta$ gives the same integral. The end points contribute nothing because $P$ vanishes there. Hence

$$\frac{\partial I_\theta}{\partial l}=-\frac{\Theta}{2\pi},\qquad \frac{\partial I_\theta}{\partial e}=\frac{\tau}{2\pi}.$$

**Step 2. The limit $l\to0$.** Away from the poles $z=\pm1$ the integral for $\Theta$ is proportional to $l$ and vanishes. Near $z=1$ put $1-z=l^2v$. At fixed $v$, with $a=2(e+\omega)$, the contribution to $\Theta$ tends to

$$2\,\mathrm{sgn}(l)\int_{1/a}^{\infty}\frac{dv}{2v\sqrt{av-1}}
=2\,\mathrm{sgn}(l)\int_0^\infty\frac{dt}{1+t^2}=\pi\,\mathrm{sgn}(l),$$

where $av=1+t^2$. The integrand falls as $v^{-3/2}$, so the tail converges.

For $-\omega<e<\omega$ the lower turning point tends to $-e/\omega>-1$, and the pole $z=-1$ is not approached. For $e>\omega$ it is approached, and the same calculation with $a=2(e-\omega)$ adds another $\pi\,\mathrm{sgn}(l)$. Therefore

$$\Theta\to\begin{cases}\pi\,\mathrm{sgn}(l), & -\omega<e<\omega,\\ 2\pi\,\mathrm{sgn}(l), & e>\omega.\end{cases}$$

**Step 3. Smooth actions across $l=0$.** The values $(e,0)$ with $e>-\omega$ and $e\ne\omega$ are regular. By the Liouville–Arnold theorem a smooth action exists near each of them. On either side of $l=0$ it differs from $I_\theta$ by an integer multiple of $l$ and a constant, because the $\theta$ and $\varphi$ cycles form a basis of the cycles on the torus. As $I_\theta$ is continuous at $l=0$, the constants agree. The integers must cancel the jump of $\partial I_\theta/\partial l$, which is $-1$ below $\omega$ and $-2$ above it. So

- $I_\theta+\tfrac12(\lvert l\rvert+l)$ is smooth across $l=0$ for $-\omega<e<\omega$;
- $I_\theta+\lvert l\rvert$ is smooth across $l=0$ for $e>\omega$.

Integer multiples of $l$ may be added to either.

**Step 4. Once around.** Start at $l>0$ with the action $A=I_\theta+\lvert l\rvert=I_\theta+l$ and go clockwise:

| Part of the loop | Continued action |
|---|---|
| start, $l>0$ | $I_\theta+l$ |
| through $l=0$ with $e<\omega$ | $I_\theta+\tfrac12(\lvert l\rvert+l)$ |
| $l<0$ | $I_\theta$ |
| through $l=0$ with $e>\omega$ | $I_\theta+\lvert l\rvert+l$ |
| back at the start, $l>0$ | $I_\theta+2l$ |

The last entry is $A+l$. This is the result with $k=1$. By Step 1 the continued rotation angle has changed by $-2\pi$.

**Step 5. The kink.** Follow $e(l)$ at fixed $A=I_\theta+\lvert l\rvert$. Above $\omega$, $A$ is smooth and $\partial A/\partial e=\tau/2\pi>0$, so $e(l)$ is smooth by the implicit function theorem. Below $\omega$ write $A=S+\tfrac12\lvert l\rvert$. Here $S=I_\theta+\tfrac12\lvert l\rvert$ is smooth and even in $l$, so $\partial S/\partial l=0$ at $l=0$. Fixed $A$ then requires

$$\left.\frac{de}{dl}\right|_{0^\pm}=\mp\frac{\pi}{\tau},\qquad
\left.\frac{de}{dl}\right|_{0^+}-\left.\frac{de}{dl}\right|_{0^-}=-\frac{2\pi}{\tau}.$$

Thus the curve $e(l)$ belonging to this action is smooth above the critical energy and kinked below it.

## Route 2: passage through the focus-focus points

This route uses no action integral. It follows trajectories close to the unstable points and counts how their phase winds.

**Step 1. Normal form.** By Eliasson's theorem, a nondegenerate focus-focus point has local canonical coordinates $(x,y,p_x,p_y)$ in which $h$ and $l$ are functions of

$$q_1=xp_x+yp_y,\qquad q_2=xp_y-yp_x .$$

Since $l$ generates rotations of period $2\pi$, $l=\pm q_2$. Exchanging $x$ with $y$ and $p_x$ with $p_y$ reverses $q_2$ and keeps $q_1$. The canonical map $(x,p_x)\to(p_x,-x)$, $(y,p_y)\to(p_y,-y)$ reverses $q_1$ and keeps $q_2$. Hence at each point one can choose $l=q_2$ and $h=g(q_1,l)$ with $g_1=\partial g/\partial q_1>0$. Write $g_2=\partial g/\partial l$.

For the pendular molecule, let $(X,Y)$ be small displacements from $\theta=\pi$ with momenta $(P_X,P_Y)$, and let $\kappa=\sqrt{\omega/2}$. To second order

$$h-\omega=P_X^2+P_Y^2-\tfrac{\omega}{2}(X^2+Y^2).$$

The canonical coordinates $x=(P_X+\kappa X)/\sqrt{2\kappa}$ and $p_x=(P_X-\kappa X)/\sqrt{2\kappa}$, with the same form for $y$ and $p_y$, turn this into $h-\omega=\sqrt{2\omega}\,q_1$, with $l=q_2$. The linear flow of $h+cl$ with real $c\neq0$ has the exponents $\pm\sqrt{2\omega}\pm ic$, so the point is of focus-focus type.

**Step 2. One passage.** Let $\zeta=x+iy$ and $\eta=p_x+ip_y$. Then

$$w=\bar\zeta\eta=q_1+il$$

is conserved. The flow of $q_1$ for a parameter $s$ maps $(\zeta,\eta)$ to $(e^{s}\zeta,e^{-s}\eta)$. The flow of $l$ multiplies both by the same phase factor.

A trajectory enters the neighbourhood at $\eta=\delta e^{i\alpha}$ with small fixed $\delta$, so $\zeta=\bar w e^{i\alpha}/\delta$. It leaves when $\lvert\zeta\rvert=\delta$, at $s=\ln(\delta^2/\lvert w\rvert)$. There

$$\zeta=\delta\,e^{i(\alpha-\arg w)} .$$

The flow of $h$ is the flow of $q_1$ at rate $g_1$ together with that of $l$ at rate $g_2$. One passage therefore takes the time $s/g_1$ and advances the phase by

$$\Delta\alpha=-\arg w+\frac{g_2}{g_1}\ln\frac{\delta^2}{\lvert w\rvert}.$$

**Step 3. One return.** The $k$-fold pinched torus is a closed chain of $k$ cylinders joined at $k$ focus-focus points. Between two successive neighbourhoods the flow of $h$ is regular. Its travel time and phase advance are smooth, single-valued functions of $(e,l)$ on a disc around the critical value. Adding all parts gives

$$\Theta=-\sum_{j=1}^{k}\arg w_j+\text{(single-valued terms)}.$$

The return time $\tau$ is single-valued.

**Step 4. The loop.** A clockwise loop in the plane with $l$ to the right and $e$ upwards runs anticlockwise in the plane with $e$ to the right and $l$ upwards. Since $\partial q_1/\partial e=1/g_1>0$, it also runs anticlockwise in each $w_j$ plane. Every $\arg w_j$ grows by $2\pi$, hence $\Theta\to\Theta-2\pi k$.

**Step 5. The action.** The flow of $h$ for the time $\tau$, followed by the flow of $l$ through $-\Theta$, closes a cycle. The corresponding action obeys

$$2\pi\,dI=\tau\,de-\Theta\,dl .$$

After the loop $dI$ has become $dI+k\,dl$, so $I\to I+kl+C$. To find $C$, start a loop of radius $r$ at a point with $l=0$. There the change of $I$ is $C$. On the loop $\tau$ and $\Theta$ grow at most as $\lvert\ln r\rvert$, while its length is proportional to $r$. Thus $C$ is bounded by a multiple of $r\lvert\ln r\rvert$ for every small $r$. As $C$ does not depend on $r$, it is zero, and $I\to I+kl$.

**Step 6. The kink.** Choose the branch $-\pi<\arg w_j<\pi$. Its cut is the ray $l=0$, $e<e_c$, where $e_c$ is the critical energy. The action of this branch is smooth across $l=0$ above $e_c$. Across the cut, from $l<0$ to $l>0$, $\Theta$ jumps by $-2\pi k$. At fixed $I$, Step 5 gives $de/dl=\Theta/\tau$. The slope of $e(l)$ therefore jumps by $-2\pi k/\tau$ below $e_c$. For $k=1$ this is the jump found in Route 1.

## Consequences for the joint lattice

**The cell.** Take lattice edges with components $(\delta l,\delta I)$: $\mathbf a=(1,0)$ and $\mathbf b=(0,1)$. After a clockwise loop the transported edges are unit steps of the continued actions, so their components in the original actions follow from $M_k^{-1}$:

$$\mathbf a\to\mathbf a-k\,\mathbf b,\qquad \mathbf b\to\mathbf b .$$

An anticlockwise loop transforms the cell by $M_k$ itself, $\mathbf a\to\mathbf a+k\,\mathbf b$.

**The labels.** Every local action is $\alpha I+\beta l$ plus a constant, with integers $\alpha$ and $\beta$. The clockwise loop adds $\alpha kl$ to it. A single-valued action thus needs $\alpha=0$ and is a function of $l$ alone. Two independent smooth quantum numbers cannot cover the whole surroundings of the critical value. The number $m$ can be one of them, and the second must have a cut.

For the pendular molecule $N=n+\lvert m\rvert$ is such a second label. It corresponds to $A=N+\tfrac12$, and its cut is $m=0$, $e<\omega$.

## A numerical model

Take an assumed rotational constant of 0.2 cm$^{-1}$, an assumed dipole moment of 10 D and a field of 10⁷ V/m. They give $\omega=$ 83.96, so the critical energy $\mu F$ corresponds to 16.79 cm$^{-1}$.

**Rotation angle.** At $l=$ 0.01 the integral for $\Theta$ gives 1.001 $\pi$ at $e=\omega/2$ and 1.999 $\pi$ at $e=3\omega/2$. The limits of Route 1 are $\pi$ and $2\pi$.

The two routes can also be compared next to the critical value. Put $e=\omega+\sqrt{2\omega}\,r\cos\chi$ and $l=r\sin\chi$ with $0<\chi<\pi$, so that $\arg w\to\chi$ as $r\to0$. Because $h$ is even in $l$, $g_2$ vanishes in proportion to $l$, and the logarithmic term of $\Theta$ tends to zero. The limit $2\pi$ at $\chi\to0$ fixes the constant:

$$\Theta\to2\pi-\chi .$$

For $r=$ 0.01 the integral gives 1.335 $\pi$ at $\chi=2\pi/3$ and 1.668 $\pi$ at $\chi=\pi/3$. The limits are $4\pi/3$ and $5\pi/3$.

**Quantum levels.** In the basis of spherical harmonics with fixed $m$, the matrix of $h$ has the diagonal elements $J(J+1)$ and the off-diagonal elements

$$\langle J+1,m|h|J,m\rangle=-\omega\sqrt{\frac{(J+1)^2-m^2}{(2J+1)(2J+3)}} .$$

The basis is cut at 40 functions for each $m$. With levels of each $m$ counted upwards from $n=0$, the energies in units of $B$ at fixed $N$ are:

| $\lvert m\rvert$ | $N=4$ | $N=14$ |
|---|---|---|
| 0 | 20.94 | 214.27 |
| 1 | 11.03 | 214.20 |
| 2 | 1.70 | 214.00 |

The first column lies below $\omega$ and the second above it. The discrete change of slope at $m=0$ is

$$D_N=e(N,1)+e(N,-1)-2e(N,0).$$

It is −19.8 for $N=4$ and −0.135 for $N=14$. The second is less than a tenth of the first in magnitude.

The classical kink follows from the period at $l=0$. With $\nu=(e+\omega)/2\omega$ and $\sin(\theta/2)=\sqrt\nu\sin\psi$,

$$\tau=\int_0^{\theta_{\max}}\frac{d\theta}{\sqrt{e+\omega\cos\theta}}=\frac{2K(\nu)}{\sqrt{2\omega}},\qquad
K(\nu)=\int_0^{\pi/2}\frac{d\psi}{\sqrt{1-\nu\sin^2\psi}} .$$

At the energy of the level $N=4$, $m=0$ the jump $-2\pi/\tau$ is −20.6, which agrees with $D_4$ to within a tenth.

**EBK lattice.** Inserting the quantum energies with $m=1$ into $I_\theta$ gives 3.480 for $n=3$ and 13.49 for $n=13$. The EBK values are $7/2$ and $27/2$.

## What each route assumes

**Route 1** assumes the Hamiltonian of a rigid polar rotor in a uniform static field, $\omega>0$, and a loop that encloses $(\omega,0)$ within the interior of the allowed range of $(e,l)$. It uses separability in $\theta$ and $\varphi$ and the Liouville–Arnold theorem. It yields $k=1$.

**Route 2** assumes two smooth commuting constants of motion, one of which generates rotations of period $2\pi$. The critical fibre must be a compact, connected $k$-fold pinched torus with nondegenerate focus-focus points, and the loop must lie in a small disc containing no other critical value. It uses Eliasson's theorem and needs neither separability nor the explicit Hamiltonian.

**Both routes** establish the monodromy of classical actions. Its transfer to quantum states assumes joint EBK quantisation, with $l$ integer and $I$ spaced by one.